Constraint counting and the isostatic mean coordination 2.4, part 2

The problem is to find when bond lengths and bond angles alone hold a connected covalent network of N atoms in shape. An atom with r bonds has coordination r, and ⟨r⟩ is the mean over all atoms. Torsional forces and forces between non-bonded atoms are left out. With qₐ standing for any length or angle, all at rest in the starting structure, the harmonic energy is

V = ½ Σₐ kₐ (δqₐ)², with every kₐ > 0.

The zero-frequency modes are the displacements that change no length or angle to first order. Their number F depends on the bond list and the positions, not on the masses or the sizes of the kₐ. It includes six rigid motions; the other modes change the shape and are called floppy. All counts are pure numbers.

An atom with r ≥ 2 bonds contributes r/2 lengths and 2r − 3 independent angles, provided that its bonds are not collinear and no three are coplanar. A flat threefold atom has only two independent angles. The total number of counted constraints is

N_c = Σᵢ (5rᵢ/2 − 3) = N(5⟨r⟩/2 − 3).

The constraint matrix C has one row for each counted constraint and one column for each of the 3N coordinates. It gives the first-order changes of the constraints. With R the number of redundant constraints,

F = 3N − rank C,

R = N_c − rank C,

F − R = 3N − N_c = N(6 − 5⟨r⟩/2) = (5N/2)(2.4 − ⟨r⟩).

Since F ≥ 6,

R ≥ (5N/2)(⟨r⟩ − 2.4) + 6.

An isostatic network has F = 6 and R = 0, and must therefore satisfy

⟨r⟩ = 2.4 − 2.4/N.

The opening example was a closed, puckered ring of six atoms, with 18 coordinates, six lengths and six angles:

18 − 12 = 6.

If its 12 conditions are independent, it is isostatic. A five-ring has 15 coordinates and 10 conditions, of which at least one is redundant.

## Attaining the balance, and what it says about silicon-based dielectrics

The symbols carried over are these. N is the number of atoms, ⟨r⟩ their mean coordination and N_c the number of counted constraints, with r/2 lengths and 2r − 3 independent angles for an atom with r ≥ 2 bonds. F is the number of zero-frequency modes, including six rigid motions, and R is the number of redundant constraints. They obey

N_c = N(5⟨r⟩/2 − 3), F − R = 3N − N_c,

and an isostatic network, with F = 6 and R = 0, has ⟨r⟩ = 2.4 − 2.4/N.

This last equation is a necessary condition. It remains to be shown that large isostatic networks exist, and to be seen whether the condition is also sufficient. Both questions concern the rank of the constraint matrix, which depends on the positions of the atoms. If a determinant formed from some of its rows and columns is nonzero at one set of positions, it can vanish only at special positions, because it is an analytic function of the coordinates wherever bonded atoms do not coincide. The rank therefore has its highest value at nearly all positions, which are called generic. Symmetric structures can be special. Their rank may be lower, and if N_c is unchanged, F and R then rise by the same amount.

Numerical ranks of rings at random positions give F = 6 for three to six atoms, and F = 7, 8 and 9 for seven, eight and nine atoms. The redundancies are R = 3, 2 and 1 for three, four and five atoms, and zero for the larger rings. The six-ring is thus isostatic at generic positions, as the opening count suggested. A ring with equal bonds and tetrahedral angles shows both cases: its chair form is isostatic, while its boat form is special, with F = 7 and R = 1, and can twist at fixed lengths and angles.

Larger networks can be built from it by adding bridges. A bridge is a chain of m new twofold atoms whose ends are bonded to two different atoms, P and Q, of the existing network. It brings 3m new coordinates. It has m + 1 new bonds and m angles at its own atoms. At P the coordination rises from r to r + 1, so the number of independent angles rises from 2r − 3 to 2r − 1, that is, by two. The same happens at Q. The number of new constraints is

(m + 1) + m + 4 = 2m + 5.

It equals 3m at m = 5. A bridge of five atoms brings exactly as many constraints as coordinates.

To see that the new constraints do their work, order the coordinates with the old atoms first. The constraint matrix becomes

( C_old 0 )
( G D )

where the zero appears because the old constraints do not involve the new atoms. The block D has 2m + 5 rows and 3m columns and describes the new constraints when the old atoms are held still. If the rows of D are independent, the rank of the whole matrix is the old rank plus 2m + 5. If the columns of D are independent, the rank is at least the old rank plus 3m.

The block D can be reduced further. At P, the length of the new bond and its angles with two old bonds give three conditions on the first atom of the bridge. They fix its position if the new bond is not coplanar with those two old ones. The last atom is fixed in the same way from Q. What remains is a chain with both of its end bonds held, which has m − 2 movable atoms, m − 1 lengths and m angles. Whether the rank of D is as large as possible therefore depends on the positions along this chain alone, and not on the rest of the network. One example for each m decides the matter for generic positions.

The examples are networks of a six-ring and 20 bridges, with coordinations up to four. With bridges of five atoms, N = 6 + 20·5 = 106. There are 6 + 20·6 = 126 bonds, so

⟨r⟩ = 2·126/106 = 2.3774,

which agrees with 2.4 − 2.4/106. The count is N_c = 312 = 3·106 − 6, and the rank gives F = 6 and R = 0. The network is isostatic. Since D then has independent rows and columns, the construction can be continued without limit. For K bridges N = 6 + 5K, and the mean coordination approaches 2.4 from below as K grows. The isostatic value is attained, not merely allowed.

With bridges of six atoms each bridge brings 18 coordinates and 17 constraints. The network has N = 126 and ⟨r⟩ = 2.3175, and the rank gives F = 26 and R = 0: one floppy mode for each bridge. With bridges of four atoms there are 12 coordinates and 13 constraints for each bridge. The network has N = 86 and ⟨r⟩ = 2.4651, with F = 6 and R = 20: one redundancy for each bridge.

These two kinds of bridge answer the second question. Start again from the six-ring and add one bridge of four atoms and then one of six. The first leaves F = 6 and makes R = 1. The second leaves R = 1 and makes F = 7. The network has 6 + 4 + 6 = 16 atoms and 6 + 5 + 7 = 18 bonds. Two bridges of five atoms give the same numbers, 16 atoms and 18 bonds, but F = 6 and R = 0. Both networks have

⟨r⟩ = 36/16 = 2.25 = 2.4 − 2.4/16.

One is isostatic, and the other has a floppy mode in one place and a redundant constraint in another. The condition on ⟨r⟩ is not sufficient.

The difference does not disappear in a large system. Add K bridges of four atoms and then K bridges of six. Now N = 6 + 10K, F = 6 + K and R = K, while ⟨r⟩ tends to 2.4. In the limit there is one floppy mode for every ten atoms, at the very mean coordination at which the count balances. The value 2.4 is therefore not a universal point at which networks become rigid. It marks the balance of the count, and it predicts the loss of floppy modes if redundant constraints are rare up to that point. This assumption of an even spread is the mean-field element of the argument. Under it, the number of floppy modes per atom falls as 6 − 5⟨r⟩/2 and reaches zero at 2.4.

Small rings work against the assumption. The 10 constraints of a five-ring contain at least one redundancy, and they remain among the constraints of any network in which the ring is embedded. Let ρ = R/N be the redundancy per atom. A network with no floppy modes has F = 6, and the relation between F and R becomes

6 − ρN = (5N/2)(2.4 − ⟨r⟩),

which gives

⟨r⟩ = 2.4 + 0.4ρ − 2.4/N.

Among networks of the same size without floppy modes, those with more redundant constraints thus have the higher mean coordination. In the network with bridges of four atoms, ρ = 20/86 = 0.2326, and the formula gives 2.4 + 0.0930 − 0.0279 = 2.4651, as it should.

Low-permittivity dielectrics based on silicon and oxygen can contain hydrogen or methyl groups, which end the network instead of continuing it. Atoms with a single bond then occur, and the count must be extended. Such an atom has half a length constraint and no angle. The expression 5r/2 − 3 would give −1/2 at r = 1, whereas the correct contribution is +1/2. Each end atom therefore requires a correction of one. If n₁ is the fraction of atoms with one bond,

N_c/N = 5⟨r⟩/2 − 3 + n₁.

Setting N_c = 3N − 6 and solving for the mean coordination gives

⟨r⟩ = 2.4 − 0.4n₁ − 2.4/N.

The reason for the lower value can be seen by attaching one end atom to a host that already has at least two bonds. The new atom has three coordinates. The new bond adds one length and two independent angles. These three constraints fix the new atom if its bond is not coplanar with two of the old ones, so F and R stay as they were. If the mean coordination is above 2, the end atom lowers it, without making the network any softer in the sense of this count. Attaching 30 end atoms to the isostatic network of 106 atoms gives N = 136, n₁ = 0.2206 and ⟨r⟩ = 2.2941, and the rank still gives F = 6 and R = 0.

If the host has only one bond before the attachment, the new atom brings one length and one angle. One of its three coordinates remains free, and F rises by one. This is what happens in a methyl group. The carbon atom is attached to a silicon atom with several bonds and changes nothing. The first hydrogen atom is attached to a carbon atom that has one bond, and it can turn about the silicon–carbon axis. The second and third find a carbon atom with at least two bonds and are fixed relative to the first. A methyl group therefore adds one floppy mode, its torsion.

The silsesquioxane composition SiO₁.₅ gives a worked example. In its skeleton each silicon atom is bonded to three oxygen atoms, and each oxygen atom to two silicon atoms. The fourth bond of silicon, which carries the end group, is left out at first. For one silicon and 1.5 oxygen atoms,

⟨r⟩ = (1·3 + 1.5·2)/2.5 = 2.4.

The constraints are 4.5 from silicon and 1.5·2 = 3 from oxygen, together 7.5, and the coordinates are 3·2.5 = 7.5. With all angles counted, the skeleton lies at the balance.

The following numbers belong to model networks with this connectivity and random positions. They describe the bond topology and not relaxed structures. For the cage Si₈O₁₂, N = 20 and N_c = 60, and the rank gives F = 6 and R = 6. For a larger network of 40 silicon and 60 oxygen atoms, N_c = 300, and again F = 6 and R = 6. Neither has a floppy mode at these positions. A fully symmetric cage, which is close to the real shape, is a special case in the sense explained above: with cubic symmetry and bent Si–O–Si bridges it has F = 7 and R = 7. Because N_c equals 3N and not 3N − 6, six redundancies are the least that the inequality for R permits. Per atom they amount to 0.30 in the cage and 0.06 in the larger network. The absence of floppy modes belongs to this well-connected topology and not to the composition. Open one Si–O–Si edge in each of five cages and use the freed silicon atoms to link the cages in a ring. There are again 40 silicon and 60 oxygen atoms. The five cages have 30 rigid-body freedoms, and each link leaves two torsions and so removes at most four of them. Hence F ≥ 10, and R ≥ 10 because N_c = 3N.

Adding one hydrogen atom to each silicon atom gives HSiO₁.₅. The mean coordination falls to (4 + 3 + 1)/3.5 = 2.2857, and n₁ = 1/3.5 = 0.2857. Without the correction for end atoms the count would be 2.7143 constraints per atom, and the network would seem to have floppy modes. With it the count is 2.7143 + 0.2857 = 3, and the rank gives F = 6 and R = 6, the same as for the skeleton.

With methyl groups instead, the composition is CH₃SiO₁.₅. The 40 groups bring N to 260, and the mean coordination is 14/6.5 = 2.1538. The count gives N_c = 740, so 3N − N_c = 780 − 740 = 40. The rank gives F = 46 and R = 6. Apart from the rigid motions there are 40 floppy modes, one for each methyl group. The skeleton itself has gained none. In this count, with the angle at oxygen included, the fall of the mean coordination from 2.4 to 2.1538 thus comes from the end groups and adds no floppy mode to the skeleton. This does not make the skeleton strong: each end group takes the place of a bridge that SiO₂ has, and the skeleton lies only at the balance.

In SiO₂ with all bonds formed, silicon is fourfold and oxygen twofold, and ⟨r⟩ = (4 + 2·2)/3 = 2.6667. The count is 3.6667 constraints per atom. A model network with N = 90 has N_c = 330, and the rank gives F = 6 and R = 66. Compared with the silsesquioxane skeleton, the excess of constraints now grows with the size of the network.

All these verdicts on silicon–oxygen networks count the angle at oxygen as a constraint. Whether a force should be counted depends on the question asked. If the angle at oxygen is so soft that its vibrations belong with the low-frequency ones, it is better treated as free. In real siloxanes the Si–O–Si angle is several times softer than the angles at silicon, so for low-frequency motion this second count is the more relevant one. Each oxygen atom then loses its one angle constraint. If f is the fraction of atoms released in this way, and there are no end atoms,

N_c/N = 5⟨r⟩/2 − 3 − f,

and the balance N_c = 3N moves to ⟨r⟩ = 2.4 + 0.4f. For SiO₂, f = 2/3, and the balance lies at 2.4 + 0.2667 = 2.6667, which is the mean coordination of SiO₂ itself. The model network has N_c = 270 = 3N, with F = 6 and R = 6.

For the SiO₁.₅ skeleton f = 0.6, and the balance would need a mean coordination of 2.64. The actual value is 2.4, so the skeleton is now short of constraints. With N = 100 the count is N_c = 300 − 60 = 240, and the rank gives F = 60 and R = 0. Of these modes 54 change the shape of the network. The same skeleton is free of floppy modes when the angle at oxygen is counted and has many when it is not. A statement that a dielectric lies above or below the isostatic point therefore has a meaning only together with the list of forces that were counted.

The count does not supply elastic moduli or vibrational frequencies. These need the force constants, the masses and the actual positions, and the floppy modes also need the weak forces left out of V. Nor does it contain the permittivity. What it does give is the difference between the number of motions that the counted forces leave free and the number of redundant constraints, with 2r − 3 angles counted at each atom that has two or more bonds. The numerical output below lists N_c, F and R for the rings, the bridged networks and the silicon–oxygen model networks at random positions. The results for networks that mix bridges of four and six atoms follow from the block argument.

Numbers as computed

```
Counts are pure numbers; F includes 6 rigid motions
One atom r=1: all angles=0 independent=0 constraints per atom=0.5
One atom r=2: all angles=1 independent=1 constraints per atom=2.0
One atom r=3: all angles=3 independent=3 constraints per atom=4.5
One atom r=4: all angles=6 independent=5 constraints per atom=7.0
One atom r=5: all angles=10 independent=7 constraints per atom=9.5
One atom r=6: all angles=15 independent=9 constraints per atom=12.0
Planar threefold atom: independent angles=2
Mixture of r=2 and r=3: fraction of r=3 is 0.4000, balance at <r>=2.4000
Mixture of r=2 and r=4: fraction of r=4 is 0.2000, balance at <r>=2.4000
Mixture of r=2 and r=6: fraction of r=6 is 0.1000, balance at <r>=2.4000
Ring n=3: Nc=6 F=6 R=3
Ring n=4: Nc=8 F=6 R=2
Ring n=5: Nc=10 F=6 R=1
Ring n=6: Nc=12 F=6 R=0
Ring n=7: Nc=14 F=7 R=0
Ring n=8: Nc=16 F=8 R=0
Ring n=9: Nc=18 F=9 R=0
Eight-ring Hessian: zero-frequency modes=8, lowest nonzero squared frequency / highest=1.29e-03
20 bridges of 4: N=86 <r>=2.4651 n1=0.0000 Nc=272 Nc/N=3.1628 F=6 R=20
20 bridges of 5: N=106 <r>=2.3774 n1=0.0000 Nc=312 Nc/N=2.9434 F=6 R=0
20 bridges of 6: N=126 <r>=2.3175 n1=0.0000 Nc=352 Nc/N=2.7937 F=26 R=0
Isostatic network + 30 end atoms: N=136 <r>=2.2941 n1=0.2206 Nc=402 Nc/N=2.9559 F=6 R=0
Si8O12 cage skeleton: N=20 <r>=2.4000 n1=0.0000 Nc=60 Nc/N=3.0000 F=6 R=6
SiO1.5 skeleton: N=100 <r>=2.4000 n1=0.0000 Nc=300 Nc/N=3.0000 F=6 R=6
HSiO1.5: N=140 <r>=2.2857 n1=0.2857 Nc=420 Nc/N=3.0000 F=6 R=6
CH3SiO1.5: N=260 <r>=2.1538 n1=0.4615 Nc=740 Nc/N=2.8462 F=46 R=6
SiO1.5 skeleton, O angles free: N=100 <r>=2.4000 n1=0.0000 Nc=240 Nc/N=2.4000 F=60 R=0
SiO2: N=90 <r>=2.6667 n1=0.0000 Nc=330 Nc/N=3.6667 F=6 R=66
SiO2, O angles free: N=90 <r>=2.6667 n1=0.0000 Nc=270 Nc/N=3.0000 F=6 R=6
Smallest singular value kept / largest: 5.0e-07
Largest singular value taken as zero / largest: 3.2e-16
```
